\section*{Upper Raman cutoff of a three-dimensional electron gas and its carrier density}

\section{Form of the answer}

Light that scatters from a free electron gas gives it a wavevector $\mathbf q$ and an energy $E$. For one isotropic parabolic band at zero temperature, the largest single-particle energy transfer $E_+$ can depend on $\hbar$, the band mass $m$, the magnitude $q$ and the Fermi wavenumber $k_F$. The sole energy scale built from $\hbar$, $m$ and $q$ is $\hbar^2q^2/m$, so
\begin{equation}
E_+=\frac{\hbar^2q^2}{m}\,g\!\left(\frac{k_F}{q}\right),
\end{equation}
with $g$ a dimensionless function.

Galilean symmetry fixes $g$. An electron at rest that receives momentum $\hbar\mathbf q$ gains the recoil energy $\hbar^2q^2/(2m)$. Seen from a frame in which it first moves with velocity $\mathbf v$, it gains in addition the Doppler term $\hbar\mathbf q\cdot\mathbf v$. The largest value of this term in the Fermi sphere is $\hbar q v_F$, with $v_F=\hbar k_F/m$. Hence $g(x)=\tfrac12+x$, provided that the Pauli principle permits the transition. It must also be shown that the spectrum has weight right up to this energy.

\section{Assumptions and theorem}

The electrons do not interact, have two spin states, and fill all states with $|\mathbf k|\le k_F$. The sample is large and uniform, and $\mathbf q$ is sharp. $E>0$ is the energy lost by the light (Stokes scattering). The Raman matrix element is taken as constant; for the position of the edge it is enough that it is continuous and does not vanish at the Fermi point in the direction of $\mathbf q$. I write
\begin{equation}
C=\frac{\hbar^2}{2m},\qquad \varepsilon(k)=Ck^2 .
\end{equation}

\paragraph{Theorem.} For every $q>0$ the single-particle spectrum ends at
\begin{equation}
E_+=C\,(q^2+2qk_F)=\frac{\hbar^2q^2}{2m}+\frac{\hbar^2qk_F}{m}.
\label{cut}
\end{equation}
If $q$, $m$ and $E_+$ are known and $E_+>Cq^2$, the electron density is
\begin{equation}
n=\frac{k_F^3}{3\pi^2},\qquad k_F=\frac{E_+}{2Cq}-\frac q2=\frac{mE_+}{\hbar^2q}-\frac q2 .
\label{inv}
\end{equation}

\section{Proof}

\paragraph{Lemma 1 (largest transfer).} No allowed transition has $E>E_+$, and the value $E_+$ is reached.

\emph{Proof.} Momentum conservation takes $\mathbf k$ to $\mathbf k+\mathbf q$. Energy conservation gives
\begin{equation}
E=C|\mathbf k+\mathbf q|^2-Ck^2=C(q^2+2\mathbf k\cdot\mathbf q).
\label{energy}
\end{equation}
Since the initial state is filled, $\mathbf k\cdot\mathbf q\le kq\le k_Fq$, and so $E\le E_+$. Equality requires $\mathbf k=k_F\hat{\mathbf q}$. The final wavenumber is then $k_F+q>k_F$, an empty state for every $q>0$. $\square$

\paragraph{Lemma 2 (line shape).} Let $S(q,E)$ be the number of allowed transitions per volume and energy. With
\begin{equation}
k_0=\frac{E}{2Cq}-\frac q2
\label{kzero}
\end{equation}
it is
\begin{equation}
S(q,E)=\frac{1}{8\pi^2Cq}\,\min\!\left(\frac EC,\;k_F^2-k_0^2\right),
\label{shape}
\end{equation}
and zero where $k_F^2-k_0^2<0$.

\emph{Proof.} Two spin states and the density $1/(2\pi)^3$ of wavevectors per volume give
\begin{equation}
S=2\int\!\frac{d^3k}{(2\pi)^3}\,\theta(k_F-k)\,\theta(|\mathbf k+\mathbf q|-k_F)\,
\delta\big(E-Cq^2-2Cqk_\parallel\big),
\end{equation}
where $k_\parallel$ is the component of $\mathbf k$ along $\mathbf q$. The delta function sets $k_\parallel=k_0$ and contributes a factor $1/(2Cq)$. In the remaining plane let $u=k_\perp^2$, so that $d^2k_\perp=\pi\,du$ after the angular integration. Therefore
\begin{equation}
S=\frac{2}{8\pi^3}\,\frac{1}{2Cq}\,\pi\,\Delta u=\frac{\Delta u}{8\pi^2Cq},
\end{equation}
where $\Delta u$ is the length of the allowed interval of $u\ge0$. A filled initial state requires $u\le b$, with $b=k_F^2-k_0^2$. By \eqref{energy} the final state has $|\mathbf k+\mathbf q|^2=k_0^2+u+E/C$, and it is empty if $u>b-E/C$. For $b>0$ the interval runs from $\max(0,b-E/C)$ to $b$, and its length is $\min(b,E/C)$. $\square$

\paragraph{Proof of the theorem.} Lemma 1 gives the upper bound. Just below it, \eqref{kzero} yields $k_F-k_0=(E_+-E)/(2Cq)$. The quantity $k_F^2-k_0^2=(k_F-k_0)(k_F+k_0)$ is then small and is the smaller entry in \eqref{shape}. Replacing $k_F+k_0$ by $2k_F$ gives, to leading order,
\begin{equation}
S\simeq\frac{1}{8\pi^2Cq}\,2k_F\,\frac{E_+-E}{2Cq}
=\frac{k_F\,(E_+-E)}{8\pi^2C^2q^2}.
\label{linear}
\end{equation}
This is positive for every $E$ close enough below $E_+$, so the spectrum does end there. Solving \eqref{cut} for $k_F$ gives \eqref{inv}, and $k_F$ is positive if and only if $E_+>Cq^2$. Finally, the filled sphere contains
\begin{equation}
n=2\,\frac{1}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2}
\end{equation}
electrons per volume. $\square$

A count of plane waves in a cubic periodic box of side $L$ tests both halves of the theorem. With $k_F=60$ and $q=18$, $90$ and $150$, in units of $2\pi/L$, the largest allowed transfer agreed with \eqref{cut} to within one part in $10^{12}$. The density obtained from it agreed with the counted density to within 1\,\%.

\section{Shape of the edge and limiting cases}

\paragraph{Remark 1 (small transfer, $q<k_F$).} The two entries of the minimum in \eqref{shape} are equal when $k_0^2+E/C=k_F^2$. Since \eqref{kzero} gives $E/C=q^2+2qk_0$, the left side is $(k_0+q)^2$, and the crossing lies at $k_0=k_F-q$, or
\begin{equation}
E_{\rm peak}=Cq(2k_F-q).
\end{equation}
Below this energy $S$ rises in proportion to $E$, because the Pauli principle blocks part of the plane. Above it blocking has ended, $k_0$ is positive, and $S$ falls as $k_F^2-k_0^2$. The flank from peak to edge has the width
\begin{equation}
E_+-E_{\rm peak}=C(q^2+2qk_F-2qk_F+q^2)=2Cq^2,
\label{flank}
\end{equation}
which does not depend on density. On the flank
\begin{equation}
\frac{dS}{dE}=-\frac{2k_0}{8\pi^2Cq}\,\frac{dk_0}{dE}=-\frac{k_0}{8\pi^2C^2q^2},
\end{equation}
so the descent is steepest at the edge itself. In an ideal spectrum the tangent at the steepest point therefore meets zero at $E_+$. For $q\ll k_F$ the cutoff becomes $E_+\simeq\hbar qv_F$, a direct measure of the Fermi velocity.

\paragraph{Remark 2 (large transfer, $q>2k_F$).} Every final state is now empty. The smallest transfer comes from $\mathbf k=-k_F\hat{\mathbf q}$, and the spectrum is a parabola in $E$ between two edges,
\begin{equation}
E_\pm=C(q^2\pm2qk_F).
\end{equation}
Their sum is $2Cq^2$ and their difference is $4Cqk_F$. If both edges are seen, the sum gives the mass and the difference then gives $k_F$, so the mass need not be known beforehand. At the wavevector of the GaAs example below, $q>2k_F$ would require $n<1.6\times10^{15}$ cm$^{-3}$. This is roughly a tenth of the density at which doped GaAs becomes metallic, so the free-gas model does not apply to that case.

\paragraph{Remark 3 (interactions).} In a mean-field description with a real local coupling $K$, the response $\chi_0$ of the free gas becomes $\chi=\chi_0/(1-K\chi_0)$. Multiplying numerator and denominator by $1-K\chi_0^*$ gives
\begin{equation}
\operatorname{Im}\chi=\frac{\operatorname{Im}\chi_0}{|1-K\chi_0|^2}.
\end{equation}
Where the denominator is finite and nonzero, the continuum keeps its end point but changes its shape. Zeros of $1-K\chi_0$ outside the continuum add collective peaks. For the charge response, seen with parallel polarizations, $K$ contains the long-range Coulomb interaction and the change is large. The spin-density response, seen with crossed polarizations, lacks that part of $K$ and so avoids this Coulomb screening. The remaining short-range coupling can still change the shape of the flank and shift a tangent reading, even though the end point stays.

\paragraph{Remark 4 (temperature).} At temperature $T$ the step functions become $f(\varepsilon)[1-f(\varepsilon+E)]$, with $f$ the Fermi function and $\mu$ the chemical potential. Put $x=e^{(\varepsilon-\mu)/k_BT}$ and $y=xe^{E/k_BT}$. Then
\begin{equation}
f(\varepsilon)-f(\varepsilon+E)=\frac{y-x}{(1+x)(1+y)}
=\big(1-e^{-E/k_BT}\big)\frac{1}{1+x}\,\frac{y}{1+y},
\end{equation}
and the last two factors are $f(\varepsilon)$ and $1-f(\varepsilon+E)$. In the plane $k_\parallel=k_0$ the energy starts at $\varepsilon_0=Ck_0^2$, and $du=d\varepsilon/C$. With $\int_{\varepsilon_0}^\infty f\,d\varepsilon=k_BT\ln(1+e^{(\mu-\varepsilon_0)/k_BT})$ this gives
\begin{equation}
S_T=\frac{k_BT}{8\pi^2C^2q\,(1-e^{-E/k_BT})}
\ln\frac{1+e^{(\mu-\varepsilon_0)/k_BT}}{1+e^{(\mu-\varepsilon_0-E)/k_BT}} .
\end{equation}
For $k_BT$ far below both $E_+$ and the Fermi energy $E_F=Ck_F^2$, $\mu\simeq E_F$ and the denominator of the logarithm is close to one near the edge. There
\begin{equation}
\varepsilon_0-E_F\simeq2Ck_F(k_0-k_F)=\frac{k_F}{q}(E-E_+),
\end{equation}
so the tail beyond $E_+$ decays on the energy scale $(q/k_F)k_BT$. For $q<k_F$ this is less than $k_BT$: a small change of $k_\parallel$ changes the electron's own energy more than it changes the transferred energy.

\section{Sensitivity of the density}

Because $n\propto k_F^3$, relative changes of $n$ are three times those of $k_F$. From \eqref{inv},
\begin{align}
E_+\frac{\partial k_F}{\partial E_+}&=\frac{E_+}{2Cq}=k_F+\frac q2,\\
q\frac{\partial k_F}{\partial q}&=-\frac{E_+}{2Cq}-\frac q2=-(k_F+q).
\end{align}
The mass enters through $1/C\propto m$, in the same way as $E_+$. Thus
\begin{equation}
\frac{\partial\ln n}{\partial\ln E_+}=\frac{\partial\ln n}{\partial\ln m}=3\Big(1+\frac{q}{2k_F}\Big),\qquad
\frac{\partial\ln n}{\partial\ln q}=-3\Big(1+\frac q{k_F}\Big).
\end{equation}
Each derivative holds the other two of $E_+$, $m$ and $q$ fixed. When $q$ is large compared with $k_F$ the sensitivities grow without limit, because the edge is then mostly recoil and carries little information about the density.

\section{Worked example: n-type GaAs}

Take backscattering at normal incidence with a laser of wavelength $\lambda=650$ nm, photon energy $E_i=1.907$ eV, and a chosen cutoff reading $E_+=25$ meV (202 cm$^{-1}$). Rough values for GaAs are $m=0.067\,m_e$, refractive index $N=3.8$ and extinction coefficient $\kappa=0.2$. The incident and scattered wavevectors add in magnitude. With one index for both,
\begin{equation}
q=\frac{2\pi N}{\lambda}\Big(2-\frac{E_+}{E_i}\Big)
=\frac{2\pi\times3.8}{650\ \rm nm}\,(2-0.0131)=0.0730\ \mathrm{nm^{-1}}.
\end{equation}
With $C=568.7$ meV\,nm$^2$,
\begin{equation}
k_F=\frac{25}{2\times568.7\times0.0730}-\frac{0.0730}{2}
=0.3012-0.0365=0.265\ \mathrm{nm^{-1}},
\end{equation}
and
\begin{equation}
n=\frac{(0.2647\ \mathrm{nm^{-1}})^3}{3\pi^2}=6.3\times10^{17}\ \mathrm{cm^{-3}}
\quad(6.3\times10^{23}\ \mathrm{m^{-3}}).
\end{equation}
The Fermi energy is 39.8 meV. Recoil supplies 3.0 meV of the cutoff and the Fermi motion 22.0 meV. Leaving out recoil would give $9.2\times10^{17}$ cm$^{-3}$, which is 47\,\% above the result of \eqref{inv}. The sensitivities are 3.4 to $E_+$ and $m$, and $-3.8$ to $q$. An index 1\,\% too high thus lowers the inferred density by about 3.8\,\%.

\subsection{Broadening of the edge}

The peak lies at 18.9 meV, so by \eqref{flank} the whole flank is 6.1 meV wide. A broadening comparable with this width smears out the whole flank; the error it causes in the density depends on its size relative to $E_+$. To size the error, the ideal spectrum for the density just found was broadened by one effect at a time with the nominal $q$ held fixed. The tangent at the steepest point of the falling flank was then extended to zero and inserted in \eqref{inv}. Errors are relative to $6.3\times10^{17}$ cm$^{-3}$.

\emph{Temperature.} At 10 K the tail scale $(q/k_F)k_BT$ is 0.24 meV, and the tangent reads 25.0 meV, an error of 0.5\,\% in density. At 300 K, $k_BT=25.9$ meV is comparable with $E_F$ and the low-temperature law no longer applies. The full $S_T$ gives a reading of 34.8 meV and a density three times the true one.

\emph{Absorption.} The incoming and outgoing amplitudes each decay with depth $z$ as $e^{-2\pi\kappa z/\lambda}$. The squared Fourier transform of their product is a Lorentzian in wavevector, with relative half width $\kappa/N=5.3\,\%$. Averaging the spectrum over it moves the reading to 25.9 meV and the density up by 13\,\%.

\emph{Collisions.} A mobility $\mu_e=3000$ cm$^2$/Vs, a rough value for cold, heavily doped material, gives $\tau=\mu_em/e=114$ fs and $\hbar/\tau=5.8$ meV. This is nearly the full width of the flank. Convolution with a Lorentzian of this half width, a simple model of the damping, gives a reading of 31.1 meV and a density of $1.3\times10^{18}$ cm$^{-3}$, about twice the true one. The model takes the transport time as the damping time; the two need not be equal. It also ignores that collisions conserve the number of electrons, which changes the line shape. A number-conserving relaxation-time (Mermin) response with the same $\tau$ gives a reading of 27.4 meV and an error of 36\,\%. The factor of two is thus a result of this simple model, not a prediction for the material.

\subsection{The model beside the real material}

The density found is ordinary for doped GaAs, and the photon energy lies near the split-off gap, where resonance strengthens the electronic scattering. Close to resonance, however, the Raman matrix element varies over the Fermi sphere. This can change the shape of the flank and shift a tangent reading, even though the end point stays. Of the three broadenings estimated above, collisions give the largest error at low temperature. In the simple damping model the density obtained from a tangent reading of the cutoff is wrong by a factor of two. The size of the error depends on how damping is described, so a fit of the full line shape with a suitable model of damping, interactions and resonance is needed. For weak Lorentzian damping the relative error in density is here about 2.7 times $(\hbar/\tau)/E_+$. In this example $\hbar/\tau=0.6$ meV, a tenth of the flank width, still gives about 6.5\,\% and requires a mobility near $2.9\times10^4$ cm$^2$/Vs, ten times the value assumed. The tangent reading is therefore suited to cold samples with $\hbar/\tau\ll E_+$ and weak absorption, in which neither interactions nor resonance noticeably changes the shape of the flank. The sample considered here does not meet these conditions.

The band is also not parabolic. In the Kane form $\varepsilon(1+\alpha\varepsilon)=Ck^2$, with the rough value $\alpha=0.6$ eV$^{-1}$, $\varepsilon(k)$ is convex. The largest transfer is then still $\varepsilon(k_F+q)-\varepsilon(k_F)$. Electrons at a given $k$ are slower than in the parabolic band, so the same 25 meV edge requires a larger $k_F=0.286$ nm$^{-1}$. The density becomes $7.9\times10^{17}$ cm$^{-3}$, or 26\,\% above the parabolic value. This correction raises the inferred density, whereas correcting for each of the three broadenings lowers it; their combined effect was not calculated.

Collective modes lie close by. With model phonon energies, chosen near those of GaAs, $E_{LO}=36.5$ meV and $E_{TO}=33.5$ meV, and a bare plasmon energy $E_p=34.4$ meV (high-frequency dielectric constant 10.9), the long-wavelength condition
\begin{equation}
\frac{E_{LO}^2-E^2}{E_{TO}^2-E^2}-\frac{E_p^2}{E^2}=0
\end{equation}
has roots at 27.5 and 42.0 meV. This condition omits the dispersion of the plasmon, which is not small here, since $\hbar qv_F=22$ meV is comparable with the mode energies. With the free-gas response at the actual $q$ in place of the last term, the roots move to 30.3 and 43.8 meV. A collective mode a few meV above the edge, with a collision width of 5.8 meV, can hide the cutoff if charge scattering leaks through the polarizers. The electron spacing parameter $r_s=0.71$ (static dielectric constant 12.9, also used for the depletion width below) shows that interactions are not negligible. By Remark 3 a local coupling reshapes the continuum without moving its end. The reshaping is not small. A local spin-exchange coupling that enhances the static spin response by $1/(1-0.12)$, the exchange-only value at this $r_s$, makes the slope of the ideal spectrum diverge logarithmically at $E_{\rm peak}$. The tangent reading then depends on the energy resolution: on a grid with steps of 0.02 meV it is about 22.9 meV, a density about 26\,\% too low. Remark 3 also leaves out the exchange self-energy, which changes the electron velocity and does move the end. A static screened-exchange estimate raises the edge by about 1 meV, or 14\,\% in density. Both figures are rough and were obtained separately.

A surface barrier of roughly 0.7 V empties a layer of 40 nm, while the scattered intensity comes from a depth of about 130 nm. In the abrupt-depletion picture this removes about a quarter of the signal and leaves the bulk edge where it is. In a film not much thicker than the depleted layer, neither a uniform density nor a sharp $q$ can be assumed, and \eqref{inv} loses its basis.

\section*{Numbers as computed}
\begin{verbatim}
laser wavelength 650 nm, photon energy 1.9074 eV
chosen cutoff reading 25.0 meV = 201.6 cm^-1
mass 0.067 m_e, refractive index 3.8, extinction 0.2
C = hbar^2/(2m) = 568.65 meV nm2
wavevector transfer q = 0.07298 nm^-1
recoil energy C q^2 = 3.029 meV
Fermi part 2 C q kF = 21.971 meV
Fermi wavenumber kF = 0.26470 nm^-1, q/kF = 0.2757
Fermi energy = 39.84 meV
spectral peak C q (2kF - q) = 18.94 meV
density n = 6.2636e+17 cm^-3 = 6.2636e+23 m^-3
density without recoil = 9.2276e+17 cm^-3, error 47.3 %
dln n/dln E = dln n/dln m = 3.414, dln n/dln q = -3.827
10 K: kT 0.862 meV, chemical potential 39.83 meV
10 K: tail scale (q/kF)kT 0.238 meV, signal at ideal cutoff / peak 0.0320
300 K: kT 25.852 meV, chemical potential 22.31 meV
300 K: tail scale (q/kF)kT 7.128 meV, signal at ideal cutoff / peak 0.4981
absorption: q half width 0.00384 nm^-1, relative 0.0526
mobility 3000 cm2/Vs: tau 114.3 fs, hbar/tau 5.76 meV
tangent reading, 10 K: 25.04 meV, density 6.298e+17 cm^-3, error 0.5 %
tangent reading, 300 K: 34.77 meV, density 1.889e+18 cm^-3, error 201.6 %
tangent reading, absorption: 25.89 meV, density 7.057e+17 cm^-3, error 12.7 %
tangent reading, collisions: 31.09 meV, density 1.304e+18 cm^-3, error 108.2 %
Kane alpha 0.6 1/eV: kF 0.28553 nm^-1, density 7.8618e+17 cm^-3
Kane density relative to parabolic: 25.5 % change
phonons LO 36.5 meV, TO 33.5 meV; eps_high 10.9, eps_static 12.9
bare plasmon 34.39 meV; coupled modes 27.45 and 41.97 meV
surface barrier 0.7 V: depletion 39.9 nm, probing depth 129.3 nm
signal share of depleted layer if uniform: 0.266
interaction parameter r_s = 0.712
\end{verbatim}
